# How many water molecules strike a hot surface at low pressure?: a program that tests the result

```python
# Result under test: a dilute gas strikes a flat wall at the rate
#     J = p / sqrt(2 pi m k T),
# about 2.8e18 molecules per cm^2 per s for water vapour at 1 Pa and 500 K.
# p: pressure at the wall, m: molecular mass, T: gas temperature,
# k: Boltzmann constant, n: number density. SI units inside the program.
# Also tested: site filling at this rate, and the sizes of neglected effects.
import numpy as np
import mpmath as mp
from scipy import constants as const

k = const.k
R = const.R
rng = np.random.default_rng(12345)

# Inputs
pressure = 1.0
temperature = 500.0
molar_mass_u = 2 * 1.008 + 15.999       # standard atomic weights of H and O
mass = molar_mass_u * const.atomic_mass
site_density = 1e15 * 1e4               # per m^2, rough typical value
reaction_probability = 0.01             # illustrative, for an empty site
collision_diameter = 0.4e-9             # rough value
feature_width = 100e-9
cold_gas_temperature = 300.0
critical_temperature = 650.0            # rough value for water
critical_pressure = 22e6                # rough value for water


def impingement(p, T):
    return p / np.sqrt(2 * np.pi * mass * k * T)


def velocity_integrals(T):
    """Mean speed, one-way flux and one-way momentum flux per unit density.

    Direct quadrature of the Boltzmann weight in spherical coordinates;
    the weight is normalized numerically over all directions.
    """
    x, w = np.polynomial.legendre.leggauss(160)
    vmax = 12 * np.sqrt(k * T / mass)
    v, wv = 0.5 * vmax * (x + 1), 0.5 * vmax * w
    angle, wa = 0.25 * np.pi * (x + 1), 0.25 * np.pi * w
    weight = np.exp(-mass * v**2 / (2 * k * T)) * v**2
    norm = 4 * np.pi * np.sum(wv * weight)
    mean_speed = 4 * np.pi * np.sum(wv * weight * v) / norm
    vz = v[:, None] * np.cos(angle)[None, :]
    cell = (2 * np.pi * (wv * weight)[:, None]
            * (wa * np.sin(angle))[None, :] / norm)
    return mean_speed, np.sum(cell * vz), mass * np.sum(cell * vz**2)


# Rate, pressure and mean speed against quadrature at three temperatures
for T in (300.0, 500.0, 700.0):
    n_T = pressure / (k * T)
    speed_q, flux_q, momentum_q = velocity_integrals(T)
    assert abs(n_T * flux_q / impingement(pressure, T) - 1) < 1e-9
    assert abs(2 * n_T * momentum_q / pressure - 1) < 1e-9
    assert abs(speed_q / np.sqrt(8 * k * T / (np.pi * mass)) - 1) < 1e-9
    assert abs(flux_q / (speed_q / 4) - 1) < 1e-9

J = impingement(pressure, temperature)
density = pressure / (k * temperature)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass))
assert abs(J / 1e4 - 2.8e18) < 0.05e18

# Count free flights that reach a wall at z = 0 during a short time
samples = 2_000_000
thermal = np.sqrt(k * temperature / mass)
flight_time = 1e-9
depth = 7 * thermal * flight_time       # faster molecules are negligible
z = depth * rng.random(samples)
vz = thermal * rng.standard_normal(samples)
hit_fraction = np.mean(z + vz * flight_time < 0)
J_counted = density * depth * hit_fraction / flight_time
assert abs(J_counted / J - 1) < 0.015   # about five statistical deviations


# Site filling: closed formula against random arrivals on discrete sites
def filling_time(coverage):
    return (-site_density / (reaction_probability * J)
            * np.log(1 - coverage))


def simulated_coverage(time, sites=10_000):
    arrivals = rng.poisson(J * time * sites / site_density)
    struck = rng.integers(0, sites, arrivals)
    reactive = rng.random(arrivals) < reaction_probability
    return np.unique(struck[reactive]).size / sites


t50, t99 = filling_time(0.50), filling_time(0.99)
coverage50, coverage99 = simulated_coverage(t50), simulated_coverage(t99)
assert abs(coverage50 - 0.50) < 0.025   # statistical scatter
assert abs(coverage99 - 0.99) < 0.005


# Arriving and returning molecules may differ in temperature and number.
# Cold arrivals: no collisions between the cold source and the wall.
# Consumption: no gaseous reaction product leaves the wall.
def two_stream_rate(p, T_in, T_wall, s):
    root_in = np.sqrt(2 * np.pi * mass * k * T_in)
    root_wall = np.sqrt(2 * np.pi * mass * k * T_wall)
    return 2 * p / (root_in + (1 - s) * root_wall)


for T_in, s in ((500.0, 0.01), (300.0, 0.0), (300.0, 0.6)):
    _, flux_in, momentum_in = velocity_integrals(T_in)
    _, flux_out, momentum_out = velocity_integrals(temperature)
    rate = two_stream_rate(pressure, T_in, temperature, s)
    total = rate * (momentum_in / flux_in
                    + (1 - s) * momentum_out / flux_out)
    assert abs(total / pressure - 1) < 1e-9

J_cold = two_stream_rate(pressure, cold_gas_temperature, temperature, 0.0)
J_consumed = two_stream_rate(pressure, temperature, temperature,
                             reaction_probability)
J_all_cold = impingement(pressure, cold_gas_temperature)

# Mean free path: relative speed exceeds mean speed by sqrt(2)
v1 = rng.standard_normal((400_000, 3))
v2 = rng.standard_normal((400_000, 3))
speed_ratio = (np.mean(np.linalg.norm(v1 - v2, axis=1))
               / np.mean(np.linalg.norm(v1, axis=1)))
assert abs(speed_ratio - np.sqrt(2)) < 0.01
free_path = 1 / (np.sqrt(2) * np.pi * collision_diameter**2 * density)

# Van der Waals estimate of the density correction at fixed pressure
mp.mp.dps = 30
a = 27 * R**2 * critical_temperature**2 / (64 * critical_pressure)
b = R * critical_temperature / (8 * critical_pressure)


def vdw_pressure(molar_density, T):
    c = molar_density
    return c * R * T / (1 - c * b) - a * c**2


def reduced_isotherm(x):
    volume = x * 3 * b
    return vdw_pressure(1 / volume, critical_temperature) / critical_pressure


assert abs(reduced_isotherm(mp.mpf(1)) - 1) < 1e-10
assert abs(mp.diff(reduced_isotherm, 1)) < 1e-10
assert abs(mp.diff(reduced_isotherm, 1, 2)) < 1e-10
ideal_molar = mp.mpf(pressure) / (mp.mpf(R) * temperature)
real_molar = mp.findroot(
    lambda y: vdw_pressure(y * ideal_molar, temperature) / pressure - 1,
    (mp.mpf(1), mp.mpf("1.000001")))
vdw_excess = -(b - a / (R * temperature)) * pressure / (R * temperature)
assert abs(float(real_molar - 1) / vdw_excess - 1) < 1e-4

# Thermal wavelength against the level sum of a one-dimensional box
wavelength = const.h / np.sqrt(2 * np.pi * mass * k * temperature)
box = 50e-9
levels = np.arange(1, 40_001)
energies = const.h**2 * levels**2 / (8 * mass * box**2)
level_sum = np.sum(np.exp(-energies / (k * temperature)))
assert abs(level_sum / (box / wavelength) - 1) < 1e-3
occupancy = density * wavelength**3

exposure = pressure / const.torr * t99 / 1e-6

print(f"pressure: {pressure:.3f} Pa")
print(f"pressure, converted: {1e3 * pressure / const.torr:.3f} mTorr")
print(f"gas temperature: {temperature:.1f} K")
print(f"molecular mass: {molar_mass_u:.3f} u")
print(f"molecular mass in SI: {mass:.4e} kg")
print(f"thermal energy kT: {k * temperature:.4e} J")
print(f"2 pi m k T: {2 * np.pi * mass * k * temperature:.4e} kg^2 m^2/s^2")
print(f"its square root: {pressure / J:.4e} kg m/s")
print(f"number density: {density / 1e6:.4e} cm^-3")
print(f"mean speed: {mean_speed:.2f} m/s")
print(f"impingement rate in SI: {J:.4e} m^-2 s^-1")
print(f"impingement rate: {J / 1e4:.4e} cm^-2 s^-1")
print(f"rate from counted flights: {J_counted / 1e4:.3e} cm^-2 s^-1")
print(f"crude n vbar/6: {density * mean_speed / 6e4:.4e} cm^-2 s^-1")
print(f"site density (rough): {site_density / 1e4:.1e} cm^-2")
print(f"reaction probability (illustrative): {reaction_probability:.3f}")
print(f"time for one arrival per site: {1e3 * site_density / J:.4f} ms")
print(f"time to 50% coverage: {1e3 * t50:.2f} ms")
print(f"time to 99% coverage: {1e3 * t99:.2f} ms")
print(f"simulated coverage at first time: {100 * coverage50:.2f} %")
print(f"simulated coverage at second time: {100 * coverage99:.2f} %")
print(f"exposure to 99% coverage: {exposure:.1f} langmuir")
print(f"cold gas temperature: {cold_gas_temperature:.1f} K")
print(f"rate, cold arrivals on hot wall: {J_cold / 1e4:.4e} cm^-2 s^-1")
print(f"change from cold arrivals: {100 * (J_cold / J - 1):+.2f} %")
print(f"rate, gas and wall both cold: {J_all_cold / 1e4:.4e} cm^-2 s^-1")
print(f"change if both cold: {100 * (J_all_cold / J - 1):+.2f} %")
print(f"change from consumption: {100 * (J_consumed / J - 1):+.3f} %")
print(f"collision diameter (rough): {collision_diameter * 1e9:.2f} nm")
print(f"relative speed / mean speed, sampled: {speed_ratio:.4f}")
print(f"mean free path: {free_path * 1e3:.2f} mm")
print(f"feature width: {feature_width * 1e9:.0f} nm")
print(f"mean free path / feature width: {free_path / feature_width:.2e}")
print(f"critical temperature (rough): {critical_temperature:.0f} K")
print(f"critical pressure (rough): {critical_pressure / 1e6:.0f} MPa")
print(f"van der Waals density change: {vdw_excess:+.2e} (fraction)")
print(f"thermal wavelength: {wavelength * 1e9:.5f} nm")
print(f"quantum occupancy n lambda^3: {occupancy:.2e} (pure number)")
print("done: every assertion held")
```

Running it gives:

```
pressure: 1.000 Pa
pressure, converted: 7.501 mTorr
gas temperature: 500.0 K
molecular mass: 18.015 u
molecular mass in SI: 2.9915e-26 kg
thermal energy kT: 6.9032e-21 J
2 pi m k T: 1.2975e-45 kg^2 m^2/s^2
its square root: 3.6021e-23 kg m/s
number density: 1.4486e+14 cm^-3
mean speed: 766.58 m/s
impingement rate in SI: 2.7761e+22 m^-2 s^-1
impingement rate: 2.7761e+18 cm^-2 s^-1
rate from counted flights: 2.798e+18 cm^-2 s^-1
crude n vbar/6: 1.8508e+18 cm^-2 s^-1
site density (rough): 1.0e+15 cm^-2
reaction probability (illustrative): 0.010
time for one arrival per site: 0.3602 ms
time to 50% coverage: 24.97 ms
time to 99% coverage: 165.88 ms
simulated coverage at first time: 50.48 %
simulated coverage at second time: 99.12 %
exposure to 99% coverage: 1244.2 langmuir
cold gas temperature: 300.0 K
rate, cold arrivals on hot wall: 3.1288e+18 cm^-2 s^-1
change from cold arrivals: +12.70 %
rate, gas and wall both cold: 3.5840e+18 cm^-2 s^-1
change if both cold: +29.10 %
change from consumption: +0.503 %
collision diameter (rough): 0.40 nm
relative speed / mean speed, sampled: 1.4164
mean free path: 9.71 mm
feature width: 100 nm
mean free path / feature width: 9.71e+04
critical temperature (rough): 650 K
critical pressure (rough): 22 MPa
van der Waals density change: +2.50e-08 (fraction)
thermal wavelength: 0.01839 nm
quantum occupancy n lambda^3: 9.02e-13 (pure number)
done: every assertion held
```
